# The Mori–Ando Phonon Sum Rule and Its Bulk Scattering Limits: a program that tests the result

```python
# RESULT UNDER TEST: for a polar layer (width d) between polar half-spaces, the
# geometric form factors of confined, barrier and interface (S even, A odd) phonons
# add up to the bulk form factor I_bulk = <<exp(-q|z-z'|)>>/(2q) for any charge rho(z).
# Material weights then give the coupling |M|^2 of each mode and a static sum rule.
# Symbols: q in-plane wavevector (1/nm), energies in meV, lengths in nm,
# alpha = share of the interface-mode norm inside the layer, index 0 well, 1 barrier.
# Couplings are written as area*|M|^2 = COUL * strength(meV) * form factor(nm).
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal

COUL = sc.e / sc.epsilon_0 * 1e12              # e^2/eps0 in meV nm
H2M = sc.hbar**2 / sc.m_e / sc.e * 1e21        # hbar^2/m_e in meV nm^2
HBAR = sc.hbar / sc.e * 1e3                    # meV s
TEMP = 300.0
KT = sc.k * TEMP / sc.e * 1e3

# rough typical values for GaAs (well) and AlAs (barrier)
WIDTH = 8.0
EINF = np.array([10.9, 8.2])
ESTAT = np.array([12.9, 10.1])
WLO = np.array([36.2, 50.0])
WTO = WLO * np.sqrt(EINF / ESTAT)
MASS_W, MASS_B, OFFSET = 0.067, 0.15, 1000.0


def trap_weights(n, h):
    w = np.full(n, h)
    w[0] = w[-1] = h / 2
    return w


class Charge:
    """Form factors of a charge rho(z); the interfaces are grid nodes."""

    def __init__(self, z, rho, width):
        self.z, self.rho, self.width = z, rho, width
        self.a = width / 2
        h = z[1] - z[0]
        self.load = rho * trap_weights(len(z), h)
        left = int(np.argmin(abs(z + self.a)))
        right = int(np.argmin(abs(z - self.a)))
        assert abs(z[left] + self.a) < 1e-9 * width
        assert abs(z[right] - self.a) < 1e-9 * width
        self.kn = np.arange(1, 81) * np.pi / width
        inner = slice(left, right + 1)
        wi = trap_weights(right + 1 - left, h)
        self.cn = np.sin(np.outer(self.kn, z[inner] + self.a)) @ (rho[inner] * wi)
        self.dk = 0.02
        self.k = np.arange(1, 1501) * self.dk
        wo = trap_weights(len(z) - right, h)
        cr = np.sin(np.outer(self.k, z[right:] - self.a)) @ (rho[right:] * wo)
        wl = trap_weights(left + 1, h)
        cl = np.sin(np.outer(self.k, -self.a - z[:left + 1])) @ (rho[:left + 1] * wl)
        self.c2 = cr**2 + cl**2

    def confined(self, q):
        q = np.atleast_1d(q)[:, None]
        return 2 / self.width * np.sum(self.cn**2 / (q**2 + self.kn**2), axis=1)

    def barrier(self, q):
        q = np.atleast_1d(q)[:, None]
        return 2 / np.pi * self.dk * np.sum(self.c2 / (q**2 + self.k**2), axis=1)

    def interface(self, q, parity):
        q = np.atleast_1d(q)[:, None]
        t = np.tanh(q * self.a)
        zin = np.clip(self.z, -self.a, self.a)
        decay = np.exp(-q * np.maximum(abs(self.z) - self.a, 0))
        if parity == "S":
            shape = np.cosh(q * zin) / np.cosh(q * self.a) * decay
            norm = 1 / (2 * q * (1 + t))
        else:
            shape = np.sinh(q * zin) / np.sinh(q * self.a) * decay
            norm = 1 / (2 * q * (1 + 1 / t))
        return norm[:, 0] * (shape @ self.load)**2

    def parts(self, q):
        return np.array([self.confined(q)[0], self.barrier(q)[0],
                         self.interface(q, "S")[0], self.interface(q, "A")[0]])

    def bulk(self, q):
        kernel = np.exp(-q * abs(self.z[:, None] - self.z[None, :])) / (2 * q)
        return self.load @ kernel @ self.load


def inside_share(q, parity, width=WIDTH):
    t = np.tanh(q * width / 2)
    return t / (1 + t) if parity == "S" else 1 / (1 + t)


def interface_modes(q, parity):
    """Energies and strengths of the lower and upper interface branch."""
    al = inside_share(q, parity)
    p, r = al * EINF[0], (1 - al) * EINF[1]
    L, T = WLO**2, WTO**2
    b = -(p * (L[0] + T[1]) + r * (L[1] + T[0]))
    c = p * L[0] * T[1] + r * L[1] * T[0]
    root = np.sqrt(b * b - 4 * (p + r) * c)
    out = []
    for sign in (-1, 1):
        x = (-b + sign * root) / (2 * (p + r))
        w = np.sqrt(x)
        slope = 2 * w * (p * (L[0] - T[0]) / (x - T[0])**2
                         + r * (L[1] - T[1]) / (x - T[1])**2)
        out.append((w, 1 / slope))
    return out


def static_f(al, einf=EINF, estat=ESTAT):
    return (1 / (al * einf[0] + (1 - al) * einf[1])
            - 1 / (al * estat[0] + (1 - al) * estat[1]))


def static_sum(parts, q, width=WIDTH):
    f = np.array([static_f(1.0), static_f(0.0),
                  static_f(inside_share(q, "S", width)),
                  static_f(inside_share(q, "A", width))])
    return parts @ f


BULK_STRENGTH = WLO / 2 * (1 / EINF - 1 / ESTAT)

# ---------- subbands of the finite well ----------
half = WIDTH / 2
cw = H2M / (2 * MASS_W)


def kappa(E):
    return np.sqrt(2 * MASS_B * (OFFSET - E) / H2M)


def even_match(E):
    k = np.sqrt(E / cw)
    return k / MASS_W * np.tan(k * half) - kappa(E) / MASS_B


def odd_match(E):
    k = np.sqrt(E / cw)
    return -k / MASS_W / np.tan(k * half) - kappa(E) / MASS_B


Ehalf = cw * (np.pi / 2 / half)**2
E1 = brentq(even_match, 1e-6, Ehalf * (1 - 1e-9))
E2 = brentq(odd_match, Ehalf * (1 + 1e-9), 4 * Ehalf * (1 - 1e-9))
z = np.linspace(-16, 16, 801)
hz = z[1] - z[0]
zin = np.clip(z, -half, half)
tail = np.maximum(abs(z) - half, 0)
psi1 = np.cos(np.sqrt(E1 / cw) * zin) * np.exp(-kappa(E1) * tail)
psi2 = np.sin(np.sqrt(E2 / cw) * zin) * np.exp(-kappa(E2) * tail)
psi1 /= np.sqrt(np.sum(psi1**2) * hz)
psi2 /= np.sqrt(np.sum(psi2**2) * hz)
zmid = (z[1:] + z[:-1]) / 2
hop = H2M / (2 * np.where(abs(zmid) < half, MASS_W, MASS_B) * hz**2)
pot = np.where(abs(z) > half + 1e-6, OFFSET, 0.0)
pot[np.isclose(abs(z), half)] = OFFSET / 2
levels = eigh_tridiagonal(pot[1:-1] + hop[1:] + hop[:-1], -hop[1:-1],
                          select="i", select_range=(0, 1))[0]
assert np.allclose(levels, [E1, E2], rtol=5e-3)   # finite-difference error

# ---------- geometric sum rule against direct double quadrature ----------
intra = Charge(z, psi1**2, WIDTH)
inter = Charge(z, psi1 * psi2, WIDTH)
lopsided = Charge(z, np.exp(-(z - 3)**2 / 2) / np.sqrt(2 * np.pi), WIDTH)
worst = 0.0
for charge in (intra, inter, lopsided):
    for q in (0.05, 0.25, 0.8):
        direct = charge.bulk(q)
        worst = max(worst, abs(charge.parts(q).sum() / direct - 1))
assert worst < 2e-3                                # grid error of the kernel kink

# ---------- polar lattice diagonalized without any mode formula ----------
Q0 = 0.25
nel, box = 480, 24.0
h = 2 * box / nel
nodes = np.linspace(-box, box, nel + 1)
mid = (nodes[1:] + nodes[:-1]) / 2
mat = np.where(abs(mid) < half, 0, 1)
field = np.zeros((2 * nel, nel + 1))
for e in range(nel):
    field[e, e], field[e, e + 1] = 1 / h, -1 / h
    field[nel + e, e] = field[nel + e, e + 1] = -Q0 / 2
field = field[:, 1:-1]
mat2 = np.concatenate([mat, mat])
gam = np.sqrt((ESTAT - EINF)[mat2]) * WTO[mat2]
K_inf = h * field.T @ (EINF[mat2][:, None] * field)
K_stat = h * field.T @ (ESTAT[mat2][:, None] * field)
rho_load = h * np.exp(-(nodes[1:-1] - 3)**2 / 2) / np.sqrt(2 * np.pi)
gB = np.sqrt(h) * gam[:, None] * field
dyn = np.diag(WTO[mat2]**2) + gB @ np.linalg.solve(K_inf, gB.T)
vals, vecs = np.linalg.eigh((dyn + dyn.T) / 2)
freq = np.sqrt(vals)
force = vecs.T @ (gB @ np.linalg.solve(K_inf, rho_load))
weight = force**2 / (2 * freq)

parts = lopsided.parts(Q0)
predicted = [(WLO[0], BULK_STRENGTH[0] * parts[0]),
             (WLO[1], BULK_STRENGTH[1] * parts[1])]
for par, form in (("S", parts[2]), ("A", parts[3])):
    for w, s in interface_modes(Q0, par):
        predicted.append((w, s * form))
total_weight = weight.sum()
lattice_error = 0.0
for w, value in predicted:
    found = weight[abs(freq - w) < 0.02].sum()
    lattice_error = max(lattice_error, abs(found - value) / total_weight)
assert lattice_error < 3e-3                        # lattice spacing error
assert abs(sum(v for _, v in predicted) / total_weight - 1) < 3e-3

# static rule: mode sum against two numerical Poisson solutions
poisson = rho_load @ (np.linalg.solve(K_inf, rho_load)
                      - np.linalg.solve(K_stat, rho_load))
mode_sum = sum(2 * v / w for w, v in predicted)
assert abs(mode_sum / poisson - 1) < 3e-3
assert abs(static_sum(parts, Q0) / poisson - 1) < 3e-3


# high-temperature meaning of the static rule
def thermal_ratio(kt):
    noise = sum(v / np.tanh(w / (2 * kt)) for w, v in predicted)
    return noise / (kt * static_sum(parts, Q0))


assert abs(thermal_ratio(20 * KT) - 1) < 0.01
assert thermal_ratio(KT) > 1.02

# ---------- thin and thick limits, charge held inside the layer ----------
limit_widths = (0.2, 2.0, 8.0, 40.0, 200.0)
limit_values = []
for d in limit_widths:
    zz = np.linspace(-d, d, 1601)
    rr = np.where(abs(zz) <= d / 2, 2 / d * np.cos(np.pi * zz / d)**2, 0.0)
    ch = Charge(zz, rr, d)
    limit_values.append(static_sum(ch.parts(Q0), Q0, d) / ch.bulk(Q0))
f_well, f_barrier = static_f(1.0), static_f(0.0)
assert abs(limit_values[0] / f_barrier - 1) < 0.03
assert abs(limit_values[-1] / f_well - 1) < 0.01

# ---------- condition for a monotonic static coupling ----------
rng = np.random.default_rng(4)
mix = np.linspace(0, 1, 4001)
outcomes = []
for _ in range(400):
    ei = rng.uniform(2, 12, 2)
    es = ei + rng.uniform(0.5, 5, 2)
    ratio = (es[0] - es[1]) / (ei[0] - ei[1])
    ends = np.sort((es / ei)**2)
    if np.any(abs(ratio / ends - 1) < 0.01):
        continue                                   # turning point on the edge
    steps = np.diff(static_f(mix, ei, es))
    turns = steps.min() < 0 < steps.max()
    assert turns == (ends[0] < ratio < ends[1])
    outcomes.append(turns)
assert 5 < sum(outcomes) < len(outcomes) - 5
cond_ratio = (ESTAT[0] - ESTAT[1]) / (EINF[0] - EINF[1])
cond_ends = (ESTAT / EINF)**2
assert not min(cond_ends) < cond_ratio < max(cond_ends)
vac = static_f(mix, np.array([EINF[0], 1.0]), np.array([ESTAT[0], 1.0]))
assert vac.max() > 1.5 * max(vac[0], vac[-1])

# ---------- golden-rule rates inside the first subband ----------
qgrid = np.linspace(0.03, 1.3, 90)
bulk_spline = CubicSpline(qgrid, [q * intra.bulk(q) for q in qgrid])


def bulk_form(q):
    return bulk_spline(q) / q


def constant(w):
    return lambda q: np.full_like(q, w)


def branch(i):
    return (lambda q: interface_modes(q, "S")[i][0],
            lambda q: interface_modes(q, "S")[i][1] * intra.interface(q, "S"))


MODES = {
    "confined": (constant(WLO[0]), lambda q: BULK_STRENGTH[0] * intra.confined(q)),
    "barrier": (constant(WLO[1]), lambda q: BULK_STRENGTH[1] * intra.barrier(q)),
    "interface low": branch(0),
    "interface high": branch(1)}
BULKS = [(constant(WLO[i]), lambda q, i=i: BULK_STRENGTH[i] * bulk_form(q))
         for i in (0, 1)]


def one_rate(E, omega, coupling, emission):
    theta = (np.arange(300) + 0.5) * 2 * np.pi / 300
    k = np.sqrt(E / cw)
    s = 1 if emission else -1
    q = np.full_like(theta, k)
    for _ in range(60):
        final = E - s * omega(q)
        if np.all(final <= 0):
            return 0.0
        assert np.all(final > 0)
        kf = np.sqrt(final / cw)
        q = np.sqrt(k**2 + kf**2 - 2 * k * kf * np.cos(theta))
    w = omega(q)
    dw = (omega(q + 1e-5) - omega(q - 1e-5)) / 2e-5
    slope = 2 * cw * kf + s * dw * (kf - k * np.cos(theta)) / q
    occ = 1 / np.expm1(w / KT) + (1 if emission else 0)
    return COUL * np.mean(coupling(q) * occ * kf / slope) / HBAR


def rate(E, mode):
    return one_rate(E, *mode, True) + one_rate(E, *mode, False)


EK, EK_GAP = 60.0, 35.5
rates = {name: rate(EK, m) for name, m in MODES.items()}
total = sum(rates.values())
bulk_rates = [rate(EK, m) for m in BULKS]
gap_total = sum(rate(EK_GAP, m) for m in MODES.values())
gap_bulk = [rate(EK_GAP, m) for m in BULKS]
gap_emission = {n: one_rate(EK_GAP, *m, True) for n, m in MODES.items()}
assert min(bulk_rates) < total < max(bulk_rates)
assert gap_total > max(gap_bulk)
assert gap_emission["interface low"] > 0
assert sum(v > 0 for v in gap_emission.values()) == 1

# second road: integrate over q, with the energy condition fixing the angle
om, cp = MODES["interface low"]
k0 = np.sqrt(EK / cw)


def edge(q):
    return cw * q * q + float(om(np.array([q]))[0]) - 2 * cw * k0 * q


qa, qb = brentq(edge, 0.01, k0), brentq(edge, k0, 2 * k0)
xg, wg = np.polynomial.legendre.leggauss(200)
u = xg * np.pi / 2
qs = (qa + qb) / 2 + (qb - qa) / 2 * np.sin(u)
cosang = (cw * qs**2 + om(qs)) / (2 * cw * k0 * qs)
integrand = cp(qs) * (1 + 1 / np.expm1(om(qs) / KT)) / np.sqrt(1 - cosang**2)
second = COUL / (2 * np.pi * HBAR * cw * k0) * np.sum(
    wg * np.pi / 2 * integrand * (qb - qa) / 2 * np.cos(u))
assert abs(second / one_rate(EK, om, cp, True) - 1) < 1e-3

# ---------- sizes of neglected effects ----------
GAP, X_EDGE, DENSITY, FIELD = 1420.0, 200.0, 1e-3, 2.0   # meV, meV, nm^-2, meV/nm
LATTICE, LO_DROP, BARRIER = 0.565, 4.0, 5.0              # nm, meV, nm
nonpar = 2 * (1 - MASS_W)**2 / GAP * (E1 + EK)
screen = COUL * DENSITY / (2 * ESTAT[0] * KT)
occupied = 1 - np.exp(-DENSITY * np.pi * H2M / (MASS_W * KT))
z21 = abs(np.sum(psi1 * z * psi2) * hz)
top = E1 + EK + WLO[1]
polaron = COUL / (4 * np.pi) * f_well * np.sqrt(MASS_W / (2 * H2M * WLO[0]))
light_q = WLO[1] * np.sqrt(ESTAT[0]) / (HBAR * sc.c * 1e9)
outside = np.sum(psi1[abs(z) > half]**2) * hz

# ---------- printed numbers ----------
print(f"Inputs (rough): well {WIDTH} nm, T {TEMP:.0f} K, offset {OFFSET/1e3:.1f} eV")
print(f"Masses: well {MASS_W}, barrier {MASS_B} m_e")
for i, name in enumerate(("GaAs", "AlAs")):
    print(f"{name}: eps_inf {EINF[i]}, eps_s {ESTAT[i]}, LO {WLO[i]:.1f},"
          f" TO {WTO[i]:.2f} meV")
    print(f"{name}: bulk strength {BULK_STRENGTH[i]:.4f} meV,"
          f" static f {static_f(1.0 - i):.5f}")
print(f"Subbands E1 {E1:.2f} meV, E2 {E2:.2f} meV")
print(f"Probability in barriers, subband 1: {outside:.4f}")
print(f"Reference q {Q0} 1/nm, q*d {Q0*WIDTH:.2f}")
for name, ch in (("1-1", intra), ("2-1", inter), ("test charge", lopsided)):
    p, b = ch.parts(Q0), ch.bulk(Q0)
    print(f"{name}: I_bulk {b:.5f} nm, sum of parts {p.sum():.5f} nm")
    print("  shares conf/barr/S/A: " + " ".join(f"{x/b:.4f}" for x in p))
print(f"Largest relative sum-rule error {worst:.1e}")
for par in "SA":
    (wa, sa), (wb, sb) = interface_modes(Q0, par)
    print(f"{par}: alpha {inside_share(Q0, par):.4f}, energies {wa:.3f},"
          f" {wb:.3f} meV")
    print(f"  strengths {sa:.4f}, {sb:.4f} meV")
print(f"Lattice test: largest weight error / total {lattice_error:.1e}")
print(f"Static rule, test charge: modes {mode_sum:.6f}, Poisson {poisson:.6f} nm")
print(f"Thermal noise / classical value at 300 K: {thermal_ratio(KT):.4f}")
f_state = static_sum(intra.parts(Q0), Q0) / intra.bulk(Q0)
print(f"Static coupling of 1-1 at reference q: {f_state:.5f}")
for d, v in zip(limit_widths, limit_values):
    print(f"Held charge, width {d:5.1f} nm: static coupling {v:.5f}")
print(f"Monotonic test: ratio {cond_ratio:.3f}, squared ends {cond_ends[0]:.3f},"
      f" {cond_ends[1]:.3f}")
print(f"GaAs slab in vacuum: max f {vac.max():.4f} at alpha {mix[vac.argmax()]:.3f},"
      f" ends {vac[0]:.4f}, {vac[-1]:.4f}")
print(f"Rates at {EK} meV, emission plus absorption, in 1e12 1/s:")
for name, value in rates.items():
    print(f"  {name}: {value/1e12:.3f}")
print(f"  total {total/1e12:.3f}, bulk GaAs {bulk_rates[0]/1e12:.3f},"
      f" bulk AlAs {bulk_rates[1]/1e12:.3f}")
print(f"Rates at {EK_GAP} meV in 1e12 1/s: total {gap_total/1e12:.3f},"
      f" bulk GaAs {gap_bulk[0]/1e12:.3f}, AlAs {gap_bulk[1]/1e12:.3f}")
print(f"  of which interface emission {gap_emission['interface low']/1e12:.3f}")
print(f"Nonparabolic rise of state density (gap {GAP/1e3} eV): {nonpar:.3f}")
print(f"At 1e11 cm^-2: screening q {screen:.4f} 1/nm (k = {k0:.3f}),"
      f" band-edge filling {occupied:.3f}")
print(f"Collision width hbar*rate {HBAR*total:.2f} meV; polaron constant {polaron:.4f}")
print(f"Tunnelling factor, {BARRIER:.0f} nm AlAs: {np.exp(-2*kappa(E1)*BARRIER):.1e}")
print(f"Highest energy reached {top:.1f} meV; AlAs X edge (rough) {X_EDGE:.0f} meV;"
      f" E2 {E2:.1f} meV")
print(f"Subband mixing at 0.02 MV/cm: {FIELD*z21/(E2-E1):.4f}")
print(f"LO dispersion shift, n=1 (zone drop {LO_DROP:.0f} meV):"
      f" {LO_DROP*(LATTICE/(2*WIDTH))**2:.4f} meV")
print(f"Interface grading, k times one monolayer: {k0*LATTICE/2:.3f}")
print(f"Retardation, light wavevector / k: {light_q/k0:.1e}")
print("finished without a failed check")
```

Running it gives:

```
Inputs (rough): well 8.0 nm, T 300 K, offset 1.0 eV
Masses: well 0.067, barrier 0.15 m_e
GaAs: eps_inf 10.9, eps_s 12.9, LO 36.2, TO 33.28 meV
GaAs: bulk strength 0.2574 meV, static f 0.01422
AlAs: eps_inf 8.2, eps_s 10.1, LO 50.0, TO 45.05 meV
AlAs: bulk strength 0.5735 meV, static f 0.02294
Subbands E1 53.64 meV, E2 217.48 meV
Probability in barriers, subband 1: 0.0106
Reference q 0.25 1/nm, q*d 2.00
1-1: I_bulk 1.26542 nm, sum of parts 1.26540 nm
  shares conf/barr/S/A: 0.5385 0.0000 0.4615 0.0000
2-1: I_bulk 0.29464 nm, sum of parts 0.29463 nm
  shares conf/barr/S/A: 0.4940 0.0001 0.0000 0.5058
test charge: I_bulk 1.54073 nm, sum of parts 1.54069 nm
  shares conf/barr/S/A: 0.2360 0.0037 0.5059 0.2544
Largest relative sum-rule error 1.4e-04
S: alpha 0.4323, energies 34.457, 47.808 meV
  strengths 0.0951, 0.3065 meV
A: alpha 0.5677, energies 34.843, 47.153 meV
  strengths 0.1272, 0.2334 meV
Lattice test: largest weight error / total 5.2e-05
Static rule, test charge: modes 0.026340, Poisson 0.026342 nm
Thermal noise / classical value at 300 K: 1.2132
Static coupling of 1-1 at reference q: 0.01612
Held charge, width   0.2 nm: static coupling 0.02251
Held charge, width   2.0 nm: static coupling 0.01963
Held charge, width   8.0 nm: static coupling 0.01584
Held charge, width  40.0 nm: static coupling 0.01424
Held charge, width 200.0 nm: static coupling 0.01422
Monotonic test: ratio 1.037, squared ends 1.401, 1.517
GaAs slab in vacuum: max f 0.0460 at alpha 0.092, ends 0.0000, 0.0142
Rates at 60.0 meV, emission plus absorption, in 1e12 1/s:
  confined: 5.402
  barrier: 0.000
  interface low: 1.822
  interface high: 4.109
  total 11.333, bulk GaAs 10.805, bulk AlAs 17.128
Rates at 35.5 meV in 1e12 1/s: total 3.854, bulk GaAs 2.081, AlAs 1.994
  of which interface emission 1.882
Nonparabolic rise of state density (gap 1.42 eV): 0.139
At 1e11 cm^-2: screening q 0.0271 1/nm (k = 0.325), band-edge filling 0.129
Collision width hbar*rate 7.46 meV; polaron constant 0.0714
Tunnelling factor, 5 nm AlAs: 4.1e-09
Highest energy reached 163.6 meV; AlAs X edge (rough) 200 meV; E2 217.5 meV
Subband mixing at 0.02 MV/cm: 0.0222
LO dispersion shift, n=1 (zone drop 4 meV): 0.0050 meV
Interface grading, k times one monolayer: 0.092
Retardation, light wavevector / k: 2.8e-03
finished without a failed check
```
